# Surface temperature of nickel during and after a rectangular 10 ns laser pulse

## Question

A thick nickel contact layer on a wafer starts at the uniform temperature $T_0 =$ 300 K. A laser pulse then heats its surface. The absorbed flux is constant, $q_0 =$ 3 × 10¹⁰ W/m², from $t=0$ to $t_p =$ 10 ns, and zero afterwards.

I treat the layer as a half-space $z\ge 0$ that absorbs the light at $z=0$ and loses no heat from there. Conduction is one-dimensional. For the thermal constants I use assumed round values of a model metal: conductivity $k =$ 80 W/(m K) and heat capacity per volume $C =$ 4 J/(cm³ K), both independent of temperature.

1. How hot does the surface get, and does it stay below the Curie temperature of nickel, 627.5 K (compiled value, Pajda 2001)? What absorbed flux would just reach that temperature in the same pulse length?
2. How does the surface cool after the pulse? When has its temperature rise dropped to 1/2 and to 1/10 of the peak rise?
3. Can I go backwards and get the flux from the surface temperature? During cooling the surface temperature changes, yet no heat crosses the surface, so the formula has to return zero there. What does it give if I have readings at only four times in the pulse?
4. Suppose I shape the pulse so that the surface temperature rises linearly to the same peak in the same time. What flux does that need, and how much energy per area?

## Answer

All four parts follow from one pair of formulas, which link the flux through the surface to the history of the surface temperature. I derive the pair first and then put in the numbers.

**Conventions.** Let $\theta(z,t)=T(z,t)-T_0$ be the temperature rise and $\theta_s(t)=\theta(0,t)$ its surface value. The flux $q(t)=-k\,\partial\theta/\partial z$ at $z=0$ counts as positive when heat enters the solid. The diffusivity is $\alpha=k/C$, and the effusivity is $e=\sqrt{kC}$. The letter $e$ means nothing else here; exponentials are written $\exp$.

### The response to one step

The rise obeys

$$\frac{\partial\theta}{\partial t}=\alpha\frac{\partial^2\theta}{\partial z^2},\qquad \theta(z,0)=0 .$$

Let the surface jump to a rise $\Theta$ at $t=0$ and stay there. With $\eta=z/(2\sqrt{\alpha t})$, try

$$\theta=\Theta\,\mathrm{erfc}(\eta).$$

Its derivatives are

$$\frac{\partial\theta}{\partial t}=\frac{\Theta\,\eta}{\sqrt{\pi}\,t}\exp(-\eta^2),\qquad
\frac{\partial^2\theta}{\partial z^2}=\frac{\Theta\,\eta}{\sqrt{\pi}\,\alpha t}\exp(-\eta^2),$$

so the heat equation holds. At $z=0$ the function equals $\Theta$, and for $z>0$ it tends to zero as $t\to0$, as required. The surface flux is

$$q(t)=\frac{k\Theta}{\sqrt{\pi\alpha t}}=\frac{e\,\Theta}{\sqrt{\pi t}},$$

because $k/\sqrt{\alpha}=\sqrt{kC}$.

### From temperature to flux

The equation is linear and its coefficients do not depend on time. A surface history is therefore a sum of steps, and their fluxes add; this is Duhamel's theorem. Take a history that may jump to $\theta_s(0^+)$ at the start and is continuous afterwards, with an integrable derivative. The first step has size $\theta_s(0^+)$. A later step, at time $s$, has size $\theta_s'(s)\,ds$ and has acted for a time $t-s$. Hence

$$q(t)=\frac{e}{\sqrt{\pi}}\left[\frac{\theta_s(0^+)}{\sqrt{t}}+\int_0^t\frac{\theta_s'(s)}{\sqrt{t-s}}\,ds\right].\tag{A}$$

### From flux to temperature

To invert (A), write it at time $s$ with integration variable $u$, multiply by $(t-s)^{-1/2}$ and integrate over $s$ from 0 to $t$. After the order of integration is exchanged, each term contains the integral

$$\int_u^t\frac{ds}{\sqrt{(s-u)(t-s)}}=\pi .\tag{B}$$

The substitution $s=u+(t-u)\sin^2\varphi$ proves this: the integrand becomes $2\,d\varphi$, and $\varphi$ runs from 0 to $\pi/2$. The value does not depend on $u$ or $t$, so

$$\int_0^t\frac{q(s)}{\sqrt{t-s}}\,ds=e\sqrt{\pi}\left[\theta_s(0^+)+\int_0^t\theta_s'(u)\,du\right]=e\sqrt{\pi}\,\theta_s(t).$$

This gives the second formula of the pair:

$$\theta_s(t)=\frac{1}{e\sqrt{\pi}}\int_0^t\frac{q(s)}{\sqrt{t-s}}\,ds .\tag{C}$$

Formula (C) is an integral of order one half, and (A) is the matching derivative of order one half. Applying (C) twice, apart from the factors $1/e$, integrates once in the ordinary sense, by (B).

### Part 1: the peak

During the pulse $q=q_0$, and (C) gives

$$\theta_s(t)=\frac{2q_0}{e}\sqrt{\frac{t}{\pi}},\qquad 0\le t\le t_p .$$

After the pulse the integral stops at $s=t_p$:

$$\theta_s(t)=\frac{2q_0}{e\sqrt{\pi}}\left(\sqrt{t}-\sqrt{t-t_p}\right),\qquad t\ge t_p .$$

The second line can be read as two sources. One is a flux $q_0$ that never stops; the other is a flux $-q_0$ that starts at $t_p$.

The first expression rises with time. The second falls, since its derivative is proportional to $1/\sqrt{t}-1/\sqrt{t-t_p}<0$. The peak is therefore at $t=t_p$, with the rise

$$\theta_p=\frac{2q_0}{e}\sqrt{\frac{t_p}{\pi}} .$$

Now the numbers:

- The effusivity is $e=\sqrt{kC}=$ 1.79 × 10⁴ $\mathrm{W\,s^{1/2}\,m^{-2}\,K^{-1}}$.
- The time factor is $\sqrt{t_p/\pi}=$ 5.64 × 10⁻⁵ $\mathrm{s^{1/2}}$.
- The product $2q_0\sqrt{t_p/\pi}$ has the unit $\mathrm{W\,s^{1/2}\,m^{-2}}$. Division by $e$ leaves kelvin: $\theta_p=$ 189 K.

The surface peaks at $T_0+\theta_p=$ 489 K. In this model it stays below the Curie temperature.

To find the flux that just reaches $T_C=$ 627.5 K at the end of the pulse, solve the peak formula for the flux:

$$q_C=\frac{e\,(T_C-T_0)}{2}\sqrt{\frac{\pi}{t_p}} .$$

The unit is $(\mathrm{W\,s^{1/2}\,m^{-2}\,K^{-1}})\cdot\mathrm{K}\cdot\mathrm{s^{-1/2}}=\mathrm{W/m^2}$, and the value is $q_C=$ 5.19 × 10¹⁰ W/m². It depends on the assumed $k$ and $C$ through $e$, so it is a threshold of the model metal.

### Part 2: the cooling tail

Dividing by the peak rise removes $q_0$ and $e$. With $\tau=t/t_p$,

$$\frac{\theta_s}{\theta_p}=\sqrt{\tau}\quad(\tau\le1),\qquad
\frac{\theta_s}{\theta_p}=\sqrt{\tau}-\sqrt{\tau-1}\quad(\tau\ge1).$$

| Time (ns) | Rise (K) | Surface temperature (K) |
|---:|---:|---:|
| 5 | 134 | 434 |
| 10 | 189 | 489 |
| 20 | 78.4 | 378 |
| 50 | 44.7 | 345 |
| 100 | 30.7 | 331 |

For the time at which the rise has dropped to a fraction $r$ of the peak, with $0<r\le1$, solve

$$\sqrt{\tau}-\sqrt{\tau-1}=r .$$

The product $(\sqrt{\tau}-\sqrt{\tau-1})(\sqrt{\tau}+\sqrt{\tau-1})$ equals 1, so the sum of the two roots is $1/r$. Adding the two relations gives $2\sqrt{\tau}=r+1/r$, and thus

$$t_r=\frac{t_p}{4}\left(r+\frac1r\right)^2 .$$

- For $r=1/2$: $t_r=$ 15.6 ns, which is 5.62 ns after the end of the pulse.
- For $r=1/10$: $t_r=$ 255 ns.

The first half of the rise goes in less time than the pulse lasted, while the drop to one tenth takes more than twenty pulse lengths. The times contain neither $k$ nor $C$. They hold for any constants, provided the other premises of the question are kept.

The tail also has a simple form at late times. Let $F=q_0t_p=$ 300 J/m² be the absorbed energy per area. Since

$$\sqrt{t}-\sqrt{t-t_p}=\frac{t_p}{\sqrt{t}+\sqrt{t-t_p}},$$

and the denominator lies between $2\sqrt{t-t_p}$ and $2\sqrt{t}$, the rise is bracketed for $t>t_p$:

$$\frac{F}{e\sqrt{\pi t}}<\theta_s(t)<\frac{F}{e\sqrt{\pi(t-t_p)}} .$$

At 100 ns the bounds are 29.9 K and 31.5 K, and the table entry lies between them. The ratio of the bounds tends to 1 as $t/t_p$ grows, so the tail approaches $F/(e\sqrt{\pi t})$. This late form depends on the pulse only through the absorbed energy per area $F$; the pulse length drops out.

### Part 3: back from temperature to flux

**The continuous record.** Differentiate the result of part 1. There is no jump at $t=0$, and

$$\theta_s'(s)=\frac{q_0}{e\sqrt{\pi}}\left[\frac{1}{\sqrt{s}}-\frac{H(s-t_p)}{\sqrt{s-t_p}}\right],$$

where $H$ is the unit step. Insert this into (A). For $t<t_p$ only the first term acts, and (B) with $u=0$ gives

$$q(t)=\frac{q_0}{\pi}\,\pi=q_0 .$$

For $t>t_p$ the second term contributes as well. Its integral is (B) with $u=t_p$, which is again $\pi$:

$$q(t)=\frac{q_0}{\pi}(\pi-\pi)=0 .$$

So the formula returns zero during cooling, as you required. The flux at time $t$ depends on the whole history of $\theta_s$, and the earlier heating cancels the later cooling in the integral. No heat leaves the solid; the surface cools because the heat spreads inward.

This calculation also checks part 1: the surface history found from (C) produces the prescribed rectangular flux.

**Four readings.** Suppose that the surface temperature is known at times $t_0=0,t_1,\dots,t_N$, and join the readings by straight lines. On one segment the slope is constant, and

$$\int_{t_i}^{t_{i+1}}\frac{ds}{\sqrt{t_N-s}}=2\left(\sqrt{t_N-t_i}-\sqrt{t_N-t_{i+1}}\right)=\frac{2\,(t_{i+1}-t_i)}{\sqrt{t_N-t_i}+\sqrt{t_N-t_{i+1}}} .$$

Multiplying by the slope cancels the interval $t_{i+1}-t_i$. With $\theta_s(0)=0$, formula (A) becomes

$$q(t_N)\approx\frac{2e}{\sqrt{\pi}}\sum_{i=0}^{N-1}\frac{\theta_{i+1}-\theta_i}{\sqrt{t_N-t_i}+\sqrt{t_N-t_{i+1}}} .$$

Each term has the unit $\mathrm{K\,s^{-1/2}}$, and multiplication by $e$ turns it into $\mathrm{W/m^2}$.

Try it with noise-free readings from part 1, taken at $t_p/4$, $t_p/2$, $3t_p/4$ and $t_p$. The rises are 94.6 K, 134 K, 164 K and 189 K. The sum gives

$q(t_p)\approx$ 3.05 × 10¹⁰ W/m²,

which is 1.8 percent above the true $q_0$. This difference comes entirely from replacing the square-root curve by four straight lines.

### Part 4: a shaped pulse

Let the surface rise be a power of time, $\theta_s=At^n$ with $n>0$. Then $\theta_s(0^+)=0$, and (A) contains a beta integral:

$$\int_0^t\frac{n\,s^{n-1}}{\sqrt{t-s}}\,ds
=n\,t^{n-1/2}\,\frac{\Gamma(n)\,\Gamma(1/2)}{\Gamma(n+1/2)} .$$

With $\Gamma(1/2)=\sqrt{\pi}$ and $n\Gamma(n)=\Gamma(n+1)$, the required flux is

$$q(t)=e\,A\,\frac{\Gamma(n+1)}{\Gamma(n+1/2)}\,t^{\,n-1/2} .\tag{D}$$

For $n=0$ the jump term of (A) gives $q=eA/\sqrt{\pi t}$, which (D) reproduces. The exponent of the flux is lower than that of the temperature by one half.

To reach the peak rise $\theta_p$ at $t_p$, set $A=\theta_p/t_p^{\,n}$. For the linear ramp, $n=1$ and $\Gamma(2)/\Gamma(3/2)=2/\sqrt{\pi}$, so

$$q(t)=\frac{2e\,\theta_p}{t_p}\sqrt{\frac{t}{\pi}},\qquad 0\le t\le t_p .$$

The flux has to grow as the square root of time. At the end of the pulse it is

$$q(t_p)=\frac{2e\,\theta_p}{\sqrt{\pi t_p}}=\frac{4}{\pi}\,q_0,$$

where the last step uses the peak formula of part 1. The value is 3.82 × 10¹⁰ W/m². Integrating the square root over the pulse gives the absorbed energy per area:

$$F_1=\frac23\,q(t_p)\,t_p=\frac{8}{3\pi}\,q_0t_p .$$

This is 255 J/m², compared with 300 J/m² for the rectangular pulse.

For comparison, here are three pulses that all end at $t_p$ with the same surface temperature:

| Surface rise | Flux | Flux at $t_p$ (W/m²) | Energy per area (J/m²) |
|---|---|---:|---:|
| constant, $n=0$ | $\propto t^{-1/2}$ | 1.91 × 10¹⁰ | 382 |
| square root, $n=1/2$ | constant | 3 × 10¹⁰ | 300 |
| linear, $n=1$ | $\propto t^{1/2}$ | 3.82 × 10¹⁰ | 255 |

The first row follows from $q=e\theta_p/\sqrt{\pi t}$. Its final value is $2q_0/\pi$, and its integral over the pulse is $4q_0t_p/\pi$.

Of these three pulses, the linear ramp needs the least energy and the highest final flux. Formula (C) shows why late heating is effective: the weight $(t_p-s)^{-1/2}$ grows as $s$ approaches $t_p$, so a joule absorbed late raises the final surface temperature more than a joule absorbed early.

### Results

1. The surface peaks at 489 K, below the Curie temperature; an absorbed flux of 5.19 × 10¹⁰ W/m² would just reach it.
2. The rise drops to half its peak at 15.6 ns and to one tenth at 255 ns, both counted from the start of the pulse.
3. Formula (A) returns $q_0$ during the pulse and zero afterwards. Four readings joined by straight lines give 3.05 × 10¹⁰ W/m² at the end of the pulse.
4. A linear rise needs a flux proportional to $\sqrt{t}$ that ends at 3.82 × 10¹⁰ W/m², with 255 J/m² absorbed in total.

The temperatures and the threshold flux belong to the model metal with the assumed $k$ and $C$.